# Localization-Length Exponent in 2+ε Dimensions from the One-Loop Scaling Function: verification in Python

```python
# RESULT UNDER TEST
# In d = 2 + eps the one-loop orthogonal-class flow
#     d ln g / d ln L = eps - c/g
# has an unstable fixed point g* = c/eps, and the localization length
# diverges as |g0 - g*|^(-nu) with nu = 1/eps to leading order.
# g   : conductance of a block of edge L, unit e^2/hbar, both spins counted
# c   : weak-localization coefficient, from delta sigma = -A * int d^dq/(2pi)^d / q^2
#       with A = 2/pi
# ell : mean free path;  s : wire length over mean free path
# Atomic units (hbar = m = e = 1) in the algebra; engineering units in the example.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gamma

rng = np.random.default_rng(12345)

# ---- Cooperon prefactor from Green functions of a 3D parabolic band ----
tau = 100.0                       # k_F = v_F = 1, so ell = tau
k = np.linspace(0.0, 4.0, 40001)
dk = k[1] - k[0]
mu, w_mu = np.polynomial.legendre.leggauss(12)
measure = k**2 / (2 * np.pi**2) * dk
green_r = 1 / (0.5 - k**2 / 2 + 0.5j / tau)


def pair_bubble(q):
    total = 0.0
    for m, w in zip(mu, w_mu):
        energy = (k**2 + q**2 - 2 * k * q * m) / 2
        green_a = 1 / (0.5 - energy - 0.5j / tau)
        total += 0.5 * w * np.sum(measure * green_r * green_a)
    return total.real


q_test = 0.1 / tau
bubble_0 = pair_bubble(0.0)
bubble_ratio = pair_bubble(q_test) / bubble_0
diffusion_coeff = (1 - bubble_ratio) / (q_test * tau)**2
assert abs(diffusion_coeff - 1 / 3) < 0.01
vertex = np.sum(measure * k**2 / 3 * np.abs(green_r)**4)
cooperon_q2 = q_test**2 / (bubble_0 * (1 - bubble_ratio))
A_numeric = vertex * cooperon_q2 / np.pi
# finite k_F*ell and finite q*ell leave errors of about one per cent
assert abs(A_numeric / (2 / np.pi) - 1) < 0.03

# ---- same prefactor against random scatterers in a many-channel wire ----
channels, slices, samples, refl = 10, 36, 3000, 0.1
s_wire = slices * refl / (1 - refl)
z = rng.normal(size=(12000, channels, channels, 2))
qmat, rmat = np.linalg.qr(z[..., 0] + 1j * z[..., 1])
diag = np.einsum('nii->ni', rmat)
haar = qmat * (diag / np.abs(diag))[:, None, :]


def wire_conductance(time_reversal):
    one = np.eye(channels)
    root = np.sqrt(refl)
    r = np.broadcast_to(root * one, (samples, channels, channels)).astype(complex)
    for _ in range(slices - 1):
        u = haar[rng.integers(len(haar), size=samples)]
        if time_reversal:
            v = u.transpose(0, 2, 1)
        else:
            v = haar[rng.integers(len(haar), size=samples)]
        r = u @ r @ v
        r = (root * one - r) @ np.linalg.inv(one - root * r)
    cond = channels - np.sum(np.abs(r)**2, axis=(1, 2))
    return cond.mean(), cond.std() / np.sqrt(samples)


g_orth, err_orth = wire_conductance(True)
g_unit, err_unit = wire_conductance(False)
wire_shift = g_orth - g_unit
wire_error = np.hypot(err_orth, err_unit)
# density of closed loops at x: round trips between the two parts of the wire
loops = quad(lambda x: x * (s_wire - x) / (1 + s_wire), 0, s_wire)[0]
wire_theory = -(2 / np.pi) * np.pi * loops / (1 + s_wire)**2
# tolerance: sampling error near 0.01 plus terms of higher order in 1/channels
assert abs(g_unit - channels / (1 + s_wire)) < 0.05
assert abs(wire_shift - wire_theory) < 0.035


# ---- flow equation from the cut-off Cooperon integral ----
def c_of_d(d):
    return (2 / np.pi) * 2 * np.pi**(d / 2) / gamma(d / 2) / (2 * np.pi)**d


def g_cooperon(log_L, eps, sigma0=0.7):
    d = 2 + eps
    shell = 2 * np.pi**(d / 2) / gamma(d / 2) / (2 * np.pi)**d
    modes = quad(lambda q: q**(d - 3), np.exp(-log_L), 1.0)[0]
    return np.exp(eps * log_L) * (sigma0 - 2 / np.pi * shell * modes)


for eps, c_closed in ((0.0, 1 / np.pi**2), (0.3, c_of_d(2.3)), (1.0, 1 / np.pi**3)):
    h = 1e-3
    slope = (g_cooperon(1.5 + h, eps) - g_cooperon(1.5 - h, eps)) / (2 * h)
    assert abs(slope - (eps * g_cooperon(1.5, eps) - c_closed)) < 1e-5


# ---- exponent from numerical integration of the flow ----
def log_length(beta, g_start, g_stop, span):
    def reached(t, y):
        return y[0] - np.log(g_stop)
    reached.terminal = True
    sol = solve_ivp(lambda t, y: [beta(np.exp(y[0]))], (0, span),
                    [np.log(g_start)], method='DOP853', events=reached,
                    rtol=1e-11, atol=1e-13)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0]


def exponent(eps, c, a=0.0, n=2):
    def beta(g):
        return eps - c / g - a / g**n
    g_fix = brentq(beta, 0.5 * c / eps, 3 * c / eps, xtol=1e-14, rtol=1e-14)
    far = log_length(beta, g_fix * (1 - 1e-5), g_fix / 2, 40 / eps)
    near = log_length(beta, g_fix * (1 - 1e-4), g_fix / 2, 40 / eps)
    return (far - near) / np.log(10)


nu_table = []
for eps in (0.1, 0.2, 0.5):
    nu_num = exponent(eps, c_of_d(2))
    assert abs(nu_num * eps - 1) < 1e-3
    nu_table.append((eps, nu_num))
assert abs(exponent(0.2, 1.0) - exponent(0.2, 0.3)) < 1e-3   # c drops out

nu_two = exponent(0.05, 1.0, a=0.3, n=2)
nu_four = exponent(0.2, 1.0, a=0.3, n=4)
# next order in eps sets these tolerances
assert abs((nu_two - 1 / 0.05) - (-0.3)) < 0.03
assert abs((nu_four - 1 / 0.2) - (-3 * 0.3 * 0.2**2)) < 0.005

# ---- instability and metallic conductivity from the same flow ----
eps_m, c_m = 0.5, c_of_d(2)
g_fix_m = c_m / eps_m
ends = []
for factor in (0.99, 1.01):
    run = solve_ivp(lambda t, y: [eps_m * y[0] - c_m], (0, 6), [factor * g_fix_m],
                    rtol=1e-10, atol=1e-12)
    ends.append(run.y[0, -1] / g_fix_m)
assert ends[0] < 0.9 and ends[1] > 1.1
run = solve_ivp(lambda t, y: [eps_m - c_m * np.exp(-y[0])], (0, 40),
                [np.log(1.2 * g_fix_m)], rtol=1e-10, atol=1e-12)
sigma_num = np.exp(run.y[0, -1] - eps_m * 40)
assert abs(sigma_num / (0.2 * g_fix_m) - 1) < 1e-5

# ---- worked example: amorphous-oxide film, flow extrapolated to d = 3 ----
mass_ratio, ell_nm, temp = 0.35, 1.0, 300.0
E_low, E_high, eps_r, nu_rough = 0.090, 0.120, 10.0, 1.6
hb2_2m = sc.hbar**2 / (2 * mass_ratio * sc.m_e) / sc.e * 1e18     # eV nm^2
G_unit = sc.e**2 / sc.hbar                                        # S
c3 = c_of_d(3)


def g_start(E):
    return E / hb2_2m * ell_nm**2 / (3 * np.pi**2)


def density(E):                                                   # cm^-3
    return (E / hb2_2m)**1.5 / (3 * np.pi**2) * 1e21


def drude_mobility(E):                                            # cm^2/Vs
    return sc.e / sc.hbar * ell_nm / np.sqrt(E / hb2_2m) * 1e-14


E_c = brentq(lambda E: g_start(E) - c3, 1e-4, 2.0)
E_c_cut2 = brentq(lambda E: g_start(E) - 2 * c3, 1e-4, 2.0)
kl_c = np.sqrt(E_c / hb2_2m) * ell_nm
assert abs(kl_c - np.sqrt(3 / np.pi)) < 1e-6
delta = 1 - g_start(E_low) / c3
L_half = ell_nm * 0.5 / delta
L_flow = ell_nm * np.exp(log_length(lambda g: 1 - c3 / g, g_start(E_low), c3 / 2, 20))
assert abs(L_flow / L_half - 1) < 1e-5
L_half_rough = ell_nm * (0.5 / delta)**nu_rough


def sigma_zero(E):                                                # S/cm
    return max(g_start(E) - c3, 0.0) / ell_nm * G_unit * 1e7


kT = sc.k * temp / sc.e


def sigma_thermal(E_F):
    def integrand(E):
        return sigma_zero(E) / (4 * kT * np.cosh((E - E_F) / (2 * kT))**2)
    return quad(integrand, E_c, E_c + 40 * kT, limit=200)[0]


sig_slope = sigma_zero(E_c + 1.0)
for E_F in (E_low, E_high):
    closed = sig_slope * kT * np.log1p(np.exp((E_F - E_c) / kT))
    assert abs(sigma_thermal(E_F) / closed - 1) < 1e-5
mob_high = sigma_zero(E_high) / (density(E_high) * sc.e)
velocity = sc.hbar * np.sqrt(E_c / hb2_2m) * 1e9 / (mass_ratio * sc.m_e)
diffusion = velocity * ell_nm * 1e-9 / 3                          # m^2/s


def dephasing_nm(T):
    return np.sqrt(diffusion * sc.hbar / (sc.k * T)) * 1e9


coulomb = (sc.e / (4 * np.pi * sc.epsilon_0 * eps_r)
           * (density(E_c) * 1e6)**(1 / 3))                       # eV

print(f"Cooperon: k_F*ell = {tau:.0f}, q*ell = {q_test*tau:.2f}")
print(f"Cooperon prefactor A, numerical = {A_numeric:.4f}; 2/pi = {2/np.pi:.4f}")
print(f"D/(v^2 tau) from pair bubble = {diffusion_coeff:.4f}")
print(f"wire: channels {channels}, slices {slices}, samples {samples}, s = {s_wire:.2f}")
print(f"wire mean conductance, time reversal kept   = {g_orth:.3f} (2e^2/h)")
print(f"wire mean conductance, time reversal broken = {g_unit:.3f} (2e^2/h)")
print(f"wire shift = {wire_shift:.3f} +- {wire_error:.3f} (2e^2/h)")
print(f"wire shift from Cooperon formula = {wire_theory:.3f} (2e^2/h)")
print(f"c in d=2 = {c_of_d(2):.5f} (e^2/hbar) = {c_of_d(2)*2*np.pi:.4f} (e^2/h)")
print(f"c in d=3 = {c3:.5f} (e^2/hbar)")
for eps, nu_num in nu_table:
    print(f"eps = {eps:.1f}: g* with c of d=2 = {c_of_d(2)/eps:.4f} (e^2/hbar),"
          f" nu from flow = {nu_num:.4f}")
print(f"flow from 0.99 g*, 1.01 g* (eps 0.5, ln L/L0 = 6): {ends[0]:.3f}, {ends[1]:.3f} g*")
print(f"extra term 0.3/g^2, c=1, eps=0.05: nu - 1/eps = {nu_two-20:.4f}")
print(f"extra term 0.3/g^4, c=1, eps=0.2: nu - 1/eps = {nu_four-5:.4f}")
print(f"film: mass ratio = {mass_ratio:.2f}, mean free path = {ell_nm:.1f} nm")
print(f"mobility edge above band edge E_c = {E_c:.4f} eV")
print(f"k*ell at the mobility edge = {kl_c:.3f}")
print(f"carrier density at E_F = E_c = {density(E_c):.2e} cm^-3")
print(f"Drude mobility at E_c = {drude_mobility(E_c):.1f} cm^2/Vs")
print(f"insulating case E_F = {E_low:.3f} eV, g0 = {g_start(E_low):.5f} (e^2/hbar)")
print(f"insulating case 1 - g0/g* = {delta:.4f}")
print(f"length where g = g*/2, one loop = {L_half:.2f} nm")
print(f"same length with rough exponent {nu_rough:.1f} = {L_half_rough:.2f} nm")
print(f"metallic case E_F = {E_high:.3f} eV, g0 = {g_start(E_high):.5f} (e^2/hbar)")
print(f"metallic case density = {density(E_high):.2e} cm^-3")
print(f"metallic case conductivity at T = 0 = {sigma_zero(E_high):.2f} S/cm")
print(f"metallic case mobility at T = 0 = {mob_high:.2f} cm^2/Vs")
print(f"metallic case Drude mobility = {drude_mobility(E_high):.1f} cm^2/Vs")
print(f"thermal energy at {temp:.0f} K = {kT:.4f} eV")
print(f"E_c - E_F insulating = {E_c-E_low:.4f} eV; E_F - E_c metallic = {E_high-E_c:.4f} eV")
print(f"thermally averaged conductivity, insulating case = {sigma_thermal(E_low):.2f} S/cm")
print(f"thermally averaged conductivity, metallic case = {sigma_thermal(E_high):.2f} S/cm")
print(f"dephasing length for time hbar/kT: 300 K {dephasing_nm(300):.2f} nm,"
      f" 4 K {dephasing_nm(4):.1f} nm")
print(f"Coulomb energy at mean spacing, permittivity {eps_r:.0f} = {coulomb:.4f} eV")
print(f"mobility edge if the upper cutoff is 2/ell = {E_c_cut2:.4f} eV")
print("done: every assertion held")
```

Output:

```
Cooperon: k_F*ell = 100, q*ell = 0.10
Cooperon prefactor A, numerical = 0.6404; 2/pi = 0.6366
D/(v^2 tau) from pair bubble = 0.3319
wire: channels 10, slices 36, samples 3000, s = 4.00
wire mean conductance, time reversal kept   = 1.843 (2e^2/h)
wire mean conductance, time reversal broken = 1.984 (2e^2/h)
wire shift = -0.141 +- 0.008 (2e^2/h)
wire shift from Cooperon formula = -0.171 (2e^2/h)
c in d=2 = 0.10132 (e^2/hbar) = 0.6366 (e^2/h)
c in d=3 = 0.03225 (e^2/hbar)
eps = 0.1: g* with c of d=2 = 1.0132 (e^2/hbar), nu from flow = 10.0000
eps = 0.2: g* with c of d=2 = 0.5066 (e^2/hbar), nu from flow = 5.0000
eps = 0.5: g* with c of d=2 = 0.2026 (e^2/hbar), nu from flow = 2.0000
flow from 0.99 g*, 1.01 g* (eps 0.5, ln L/L0 = 6): 0.799, 1.201 g*
extra term 0.3/g^2, c=1, eps=0.05: nu - 1/eps = -0.2872
extra term 0.3/g^4, c=1, eps=0.2: nu - 1/eps = -0.0354
film: mass ratio = 0.35, mean free path = 1.0 nm
mobility edge above band edge E_c = 0.1040 eV
k*ell at the mobility edge = 0.977
carrier density at E_F = E_c = 3.15e+19 cm^-3
Drude mobility at E_c = 15.5 cm^2/Vs
insulating case E_F = 0.090 eV, g0 = 0.02792 (e^2/hbar)
insulating case 1 - g0/g* = 0.1342
length where g = g*/2, one loop = 3.73 nm
same length with rough exponent 1.6 = 8.20 nm
metallic case E_F = 0.120 eV, g0 = 0.03723 (e^2/hbar)
metallic case density = 3.91e+19 cm^-3
metallic case conductivity at T = 0 = 12.12 S/cm
metallic case mobility at T = 0 = 1.94 cm^2/Vs
metallic case Drude mobility = 14.5 cm^2/Vs
thermal energy at 300 K = 0.0259 eV
E_c - E_F insulating = 0.0140 eV; E_F - E_c metallic = 0.0160 eV
thermally averaged conductivity, insulating case = 8.97 S/cm
thermally averaged conductivity, metallic case = 20.52 S/cm
dephasing length for time hbar/kT: 300 K 1.66 nm, 4 K 14.3 nm
Coulomb energy at mean spacing, permittivity 10 = 0.0455 eV
mobility edge if the upper cutoff is 2/ell = 0.2079 eV
done: every assertion held
```
